**Bruggeman permittivity of a half-solid, half-void layer**

The program tests $e=[s+1+\sqrt{s+17+12\sqrt2}\sqrt{s+17-12\sqrt2}]/8$, where $s$ is the solid's permittivity, $e$ is the layer's, and the void has permittivity 1. It asserts that numerically solved sphere fields have the required averages, that exactly one root is passive for 500 random values of $s$, and that the host-based formulas make coated spheres neutral. It also asserts the ordering of the three estimates for four real permittivities and compares the thin-film formula with direct boundary matching. For $s=15+1.5i$ the output gives $e=5.393+0.409i$, and the mean of three random three-dimensional bond networks is $5.390+0.409i$. The real part scatters by about 0.03 between such networks, so a match this close is partly chance. Random cubic grains give $4.720+0.304i$ on the finer mesh, but this value is not converged. For a 5 nm layer at 633 nm and 70°, the two choices of host differ by 67% of $|e|$ in permittivity but by 12% of 5 nm in apparent thickness. Columns much narrower than the layer is thick shift the apparent thickness to 6.47 nm. For columns several times wider than the layer is thick, the shift has the opposite sign and the apparent thickness falls below 5 nm.

## Verification by program

```python
"""
Result under test: a layer of half solid (permittivity s) and half void
(permittivity 1) has, in the symmetric Bruggeman mean field, the permittivity
  e = [s + 1 + sqrt(s+17+12 sqrt2) sqrt(s+17-12 sqrt2)] / 8,
with principal square roots and time factor exp(-i omega t).
The host-based (Maxwell Garnett) values and the ellipsometric response of a
thin rough layer are tested too. rho = r_p/r_s, Psi = atan|rho|,
Delta = -arg(rho). Lengths are in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

rng = np.random.default_rng(7)


def bruggeman_half(s):
    s = complex(s)
    w = 12 * np.sqrt(2)
    return (s + 1 + np.sqrt(s + 17 + w) * np.sqrt(s + 17 - w)) / 8


def bruggeman_general(s, other, fraction):
    """Passive root for an absorbing solid and a positive real second phase."""
    b = (3 * fraction - 1) * s + (2 - 3 * fraction) * other
    roots = np.roots([2, -b, -s * other])
    return roots[np.argmax(roots.imag)]


def host_value(s, host):
    return 1 / (0.5 / (s + 2 * host) + 0.5 / (1 + 2 * host)) - 2 * host


def radial_field(core, shell, outside):
    """Solve the l=1 potential R(r); core is half the volume of the unit ball.
    Returns log radius and R/r for unit applied field."""
    h = np.log(2) / 360
    k = np.arange(-1800, 1701)
    face = np.exp(h * k)
    u = h * (k[:-1] + 0.5)
    r = np.exp(u)
    eps = np.where(u < -np.log(2) / 3, core,
                   np.where(u < 0, shell, outside)).astype(complex)
    link = face[1:-1] * 2 * eps[1:] * eps[:-1] / (eps[1:] + eps[:-1]) / h
    diag = -2 * eps * r * h
    diag[:-1] -= link
    diag[1:] -= link
    diag[0] -= face[0] * eps[0]
    end = face[-1] * eps[-1] * 2 / h
    diag[-1] -= end
    rhs = np.zeros(len(u), complex)
    rhs[-1] = -end * face[-1]
    band = np.zeros((3, len(u)), complex)
    band[0, 1:] = link
    band[1] = diag
    band[2, :-1] = link
    return u, solve_banded((1, 1), band, rhs) / r


def effective_network(bonds):
    """Effective permittivity along axis 0 of a periodic network."""
    def apply(phi):
        out = np.zeros_like(phi)
        for a, g in enumerate(bonds):
            flux = g * (np.roll(phi, -1, a) - phi)
            out -= flux - np.roll(flux, 1, a)
        return out
    res = -(bonds[0] - np.roll(bonds[0], 1, 0))
    phi = np.zeros_like(res)
    step = res.copy()
    rr = np.sum(res * res)
    goal = 1e-7 * np.linalg.norm(res)
    for _ in range(4000):
        image = apply(step)
        alpha = rr / np.sum(step * image)
        phi += alpha * step
        res -= alpha * image
        if np.linalg.norm(res) < goal:
            break
        new = np.sum(res * res)
        step = res + (new / rr) * step
        rr = new
    else:
        raise RuntimeError("network solver did not converge")
    return np.mean(bonds[0] * (1 - np.roll(phi, -1, 0) + phi))


def half_half(shape, s):
    n = int(np.prod(shape))
    values = np.ones(n, complex)
    values[:n // 2] = s
    return rng.permutation(values).reshape(shape)


def grain_composite(grains, cells):
    eps = grains
    for a in range(3):
        eps = np.repeat(eps, cells, axis=a)
    bonds = []
    for a in range(3):
        nxt = np.roll(eps, -1, a)
        bonds.append(2 * eps * nxt / (eps + nxt))
    return effective_network(bonds)


# Example inputs: rough typical GaAs permittivity near 633 nm
s = 15 + 1.5j
wavelength, thickness, angle = 633.0, 5.0, 70.0
k0 = 2 * np.pi / wavelength
cosine = np.cos(np.radians(angle))
sin2 = 1 - cosine**2
e = bruggeman_half(s)
void_host, solid_host = host_value(s, 1), host_value(s, s)

# Mean fields from the numerical sphere problem
fields = []
for phase in (s, 1.0):
    u, ratio = radial_field(phase, phase, e)
    fields.append(ratio[np.argmin(abs(u + 0.5))])
    assert abs(fields[-1] - 3 * e / (phase + 2 * e)) < 1e-3
mean_E = sum(fields) / 2
mean_D = (s * fields[0] + fields[1]) / 2
assert abs(mean_E - 1) < 1e-3 and abs(mean_D / e - 1) < 1e-3

# Host-based values make the corresponding coated sphere neutral
for core, shell, medium in ((s, 1, (4*s + 2) / (s + 5)),
                            (1, s, s * (2*s + 4) / (5*s + 1))):
    u, ratio = radial_field(core, shell, medium)
    assert np.max(abs(ratio[u > 0.01] - 1)) < 1e-3
assert abs(void_host - (4*s + 2) / (s + 5)) < 1e-10
assert abs(solid_host - s * (2*s + 4) / (5*s + 1)) < 1e-10

# Exactly one passive root, followed by the product of square roots
for _ in range(500):
    trial = rng.uniform(-150, 150) + 1j * 10**rng.uniform(-1, 2)
    roots = np.roots([2, -(trial + 1) / 2, -trial])
    passive = roots[roots.imag > 0]
    assert len(passive) == 1
    assert abs(passive[0] - bruggeman_half(trial)) < 1e-8 * (1 + abs(trial))
metal = -100 + 1j
naive = (metal + 1 + np.sqrt((metal + 1)**2 + 32 * metal)) / 8
assert naive.imag < 0 < bruggeman_half(metal).imag

# Ordering and monotonic dependence on the host for real permittivities
for trial in (1.5, 4.0, 15.0, 80.0):
    scan = [host_value(trial, h) for h in np.linspace(1, trial, 100)]
    assert np.all(np.diff(scan) > 0)
    assert scan[0] < bruggeman_half(trial).real < scan[-1]

# Random media; a few per cent allows finite samples and mean-field error
net3 = np.mean([effective_network([half_half((16,)*3, s) for _ in range(3)])
                for _ in range(3)])
assert abs(net3 / e - 1) < 0.03
net2 = np.mean([effective_network([half_half((100,)*2, s) for _ in range(2)])
                for _ in range(3)])
assert abs(net2 / np.sqrt(s) - 1) < 0.04
samples = [half_half((8,)*3, s) for _ in range(4)]
coarse = np.mean([grain_composite(g, 2) for g in samples])
fine_values = np.array([grain_composite(g, 4) for g in samples])
fine = fine_values.mean()
assert abs(fine - e) < min(abs(fine - void_host), abs(fine - solid_host))


def amplitude(y0, y1, y2, kz, d):
    """Reflected amplitude from continuity at both faces of a film."""
    p = np.exp(1j * k0 * kz * d)
    matrix = np.array([[1, -1, -1, 0], [-y0, -y1, y1, 0],
                       [0, p, 1/p, -1], [0, y1*p, -y1/p, -y2]])
    return np.linalg.solve(matrix, np.array([-1, -y0, 0, 0], complex))[0]


def rho(substrate, e_in, e_out, d):
    q2 = np.sqrt(substrate - sin2)
    qs = np.sqrt(e_in - sin2 + 0j)
    qp = np.sqrt(e_in * (1 - sin2 / e_out) + 0j)
    rs = amplitude(cosine, qs, q2, qs, d)
    rp = amplitude(cosine, qp / e_in, q2 / substrate, qp, d)
    return rp / rs


bare = rho(s, e, e, 0.0)


def film_factor(e_in, e_out):
    return s + 1 - e_in - s / e_out


def first_order(e_in, e_out, d):
    return (2j * k0 * d * cosine * sin2 * s * film_factor(e_in, e_out)
            / ((s - 1) * (s * cosine**2 - sin2)))


# Limit of columns much narrower than the layer is thick
column_in, column_out = np.sqrt(s), (s + 1) / 2
for pair in ((e, e), (void_host, void_host), (column_in, column_out)):
    direct = np.log(rho(s, *pair, 1e-3) / bare)
    assert abs(direct / first_order(*pair, 1e-3) - 1) < 1e-3
best = minimize_scalar(lambda x: -(x - 1) * (15 - x) / x,
                       bounds=(1, 15), method="bounded").x
assert abs(best - np.sqrt(15)) < 1e-3


def drop(value):
    """Decrease of Delta from the smooth cold surface, in degrees."""
    return np.degrees(np.angle(value / bare))


def apparent(value):
    target = drop(value)
    return brentq(lambda d: drop(rho(s, e, e, d)) - target, 0, 12)


rough = rho(s, e, e, thickness)
assert abs(apparent(rough) - thickness) < 1e-6
confined, hot, oxide = 12 + 0.5j, 16 + 2j, 4.0
e04, e06 = (bruggeman_general(s, 1, f) for f in (0.4, 0.6))
e_ox = bruggeman_general(s, oxide, 0.5)
e_conf, e_hot = bruggeman_half(confined), bruggeman_half(hot)
cases = [("void-host layer", s, void_host, void_host),
         ("solid-host layer", s, solid_host, solid_host),
         ("columnar layer", s, column_in, column_out),
         ("solid fraction 0.4", s, e04, e04),
         ("solid fraction 0.6", s, e06, e06),
         ("oxide-filled valleys", s, e_ox, e_ox),
         ("confined solid in layer", s, e_conf, e_conf),
         ("hot wafer and layer", hot, e_hot, e_hot)]
found = {name: apparent(rho(sub, a, b, thickness))
         for name, sub, a, b in cases}
spread_d = abs(found["void-host layer"] - found["solid-host layer"]) / thickness
spread_e = abs(solid_host - void_host) / abs(e)
assert spread_d < 0.5 * spread_e

radius = thickness / 2
mass = 0.06
confinement = (const.hbar * np.pi / (radius * 1e-9))**2 / (
    2 * mass * const.m_e) / const.e
photon = const.h * const.c / (wavelength * 1e-9) / const.e
retardation = (k0 * radius)**2 * abs(s)


def show(label, value, unit="", digits=3):
    if isinstance(value, (complex, np.complexfloating)):
        text = f"{value.real:.{digits}f}{value.imag:+.{digits}f}i"
    else:
        text = f"{value:.{digits}f}"
    print(f"{label}: {text} {unit}".rstrip())


show("Solid permittivity s (rough GaAs)", s)
show("Wavelength", wavelength, "nm", 0)
show("Photon energy", photon, "eV")
show("Angle of incidence", angle, "deg", 0)
show("Layer thickness", thickness, "nm", 1)
show("Square-root term 8e-s-1", 8 * e - s - 1)
show("Bruggeman permittivity e", e)
show("Rejected root", (s + 1) / 4 - e)
show("Refractive index of layer", np.sqrt(e))
show("Solid term (s-e)/(s+2e)", (s - e) / (s + 2 * e), digits=4)
show("Void term (1-e)/(1+2e)", (1 - e) / (1 + 2 * e), digits=4)
show("Numerical field in solid / E0", fields[0], digits=4)
show("Numerical field in void / E0", fields[1], digits=4)
show("Numerical mean field / E0", mean_E, digits=4)
show("Numerical mean displacement / E0", mean_D)
show("Void-host permittivity", void_host)
show("Solid-host permittivity", solid_host)
show("Metal test s", metal, digits=1)
show("Metal test, single square root", naive, digits=4)
show("Metal test, passive root", bruggeman_half(metal), digits=4)
show("3D random network", net3)
show("2D random network", net2)
show("Square root of s", column_in)
show("Random cubic grains, 2 cells per edge", coarse)
show("Random cubic grains, 4 cells per edge", fine)
show("Sample scatter of 4-cell real part", np.std(fine_values.real, ddof=1))
show("4-cell grains: deviation from e", 100 * abs(fine / e - 1), "%", 1)
show("Film factor F, Bruggeman", film_factor(e, e))
show("Film factor F, void host", film_factor(void_host, void_host))
show("Film factor F, solid host", film_factor(solid_host, solid_host))
show("Film factor F, columns", film_factor(column_in, column_out))
show("Column permittivity along normal", column_out)
for name, value in (("Smooth", bare), ("Rough", rough)):
    show(name + " Psi", np.degrees(np.arctan(abs(value))), "deg", 2)
    show(name + " Delta", (-np.degrees(np.angle(value))) % 360, "deg", 2)
show("Delta drop, full calculation", drop(rough), "deg", 2)
show("Delta drop, first order",
     np.degrees(first_order(e, e, thickness).imag), "deg", 2)
for name, value in found.items():
    show("Apparent thickness, " + name, value, "nm", 2)
show("Host spread of permittivity / |e|", 100 * spread_e, "%", 1)
show("Host spread of thickness / 5 nm", 100 * spread_d, "%", 1)
show("Assumed oxide permittivity (rough)", oxide, digits=1)
show("Assumed confined permittivity (rough)", confined, digits=1)
show("Assumed hot permittivity (rough)", hot, digits=1)
show("Feature radius", radius, "nm", 1)
show("Retardation parameter |s|(k0 a)^2", retardation, digits=4)
show("Reduced mass (rough)", mass, "electron masses", 2)
show("Hard-wall confinement energy", confinement, "eV", 2)
print("verified")
```

Printed output:

```
Solid permittivity s (rough GaAs): 15.000+1.500i
Wavelength: 633 nm
Photon energy: 1.959 eV
Angle of incidence: 70 deg
Layer thickness: 5.0 nm
Square-root term 8e-s-1: 27.145+1.768i
Bruggeman permittivity e: 5.393+0.409i
Rejected root: -1.393-0.034i
Refractive index of layer: 2.324+0.088i
Solid term (s-e)/(s+2e): 0.3733+0.0088i
Void term (1-e)/(1+2e): -0.3733-0.0088i
Numerical field in solid / E0: 0.6267-0.0088i
Numerical field in void / E0: 1.3733+0.0088i
Numerical mean field / E0: 1.0000-0.0000i
Numerical mean displacement / E0: 5.393+0.409i
Void-host permittivity: 3.105+0.067i
Solid-host permittivity: 6.711+0.601i
Metal test s: -100.0+1.0i
Metal test, single square root: -2.2191-0.0027i
Metal test, passive root: -22.5309+0.2527i
3D random network: 5.390+0.409i
2D random network: 3.867+0.192i
Square root of s: 3.878+0.193i
Random cubic grains, 2 cells per edge: 4.324+0.264i
Random cubic grains, 4 cells per edge: 4.720+0.304i
Sample scatter of 4-cell real part: 0.105
4-cell grains: deviation from e: 12.6 %
Film factor F, Bruggeman: 7.820+1.024i
Film factor F, void host: 8.056+1.054i
Film factor F, solid host: 7.052+0.876i
Film factor F, columns: 10.246+1.295i
Column permittivity along normal: 8.000+0.750i
Smooth Psi: 10.68 deg
Smooth Delta: 172.22 deg
Rough Psi: 11.06 deg
Rough Delta: 156.36 deg
Delta drop, full calculation: 15.86 deg
Delta drop, first order: 16.27 deg
Apparent thickness, void-host layer: 5.12 nm
Apparent thickness, solid-host layer: 4.51 nm
Apparent thickness, columnar layer: 6.47 nm
Apparent thickness, solid fraction 0.4: 5.25 nm
Apparent thickness, solid fraction 0.6: 4.33 nm
Apparent thickness, oxide-filled valleys: 3.80 nm
Apparent thickness, confined solid in layer: 5.22 nm
Apparent thickness, hot wafer and layer: 5.07 nm
Host spread of permittivity / |e|: 67.4 %
Host spread of thickness / 5 nm: 12.0 %
Assumed oxide permittivity (rough): 4.0
Assumed confined permittivity (rough): 12.0+0.5i
Assumed hot permittivity (rough): 16.0+2.0i
Feature radius: 2.5 nm
Retardation parameter |s|(k0 a)^2: 0.0093
Reduced mass (rough): 0.06 electron masses
Hard-wall confinement energy: 1.00 eV
verified
```
